**Image shift through focus from two unequal incoherent fringes**

Two mutually incoherent fringes with absolute intensity amplitudes a and b and defocus phases +ψ and −ψ add to one fringe of phase Φ, with tan Φ = [(a−b)/(a+b)] tan ψ. The program asserts this law, the remaining modulation, the phase slopes and the direction of winding against harmonics of sampled intensities. For an EUV mask it obtains a and b from a coupled-wave calculation, asserted against direct integration of a Riccati equation, with the mirror asserted against transfer matrices. It also asserts that the imbalance vanishes without chief-ray tilt, that poles at half the diffraction sine give no shift through focus, and that, at one defocus, the midpoint between the two edges of a dark line lies where the fringe phase puts it. For 36 nm pitch and poles at 0.8 of the pupil radius, the output shows an imbalance (a−b)/(a+b) of 0.196 and a placement slope of about −15 nm per µm of defocus. The two fringes have nearly equal contrast, so the imbalance comes almost entirely from their different mean intensities. The other polarisation gives 0.229, the largest change in the imbalance among the neglected effects that the program sizes.

## Numerical verification

```python
"""Result under test: two incoherent fringes a*cos(Kx+psi) and b*cos(Kx-psi)
add to M*cos(Kx+Phi), tan(Phi) = (a-b)/(a+b)*tan(psi),
M^2 = a^2+b^2+2ab*cos(2 psi).  a, b: absolute intensity amplitudes;
K = 2 pi/pitch; psi = kappa*z is the defocus phase at defocus z.
The example gets a and b from a coupled-wave model of an EUV mask.
Lengths in nm, time factor exp(-i w t), sines are direction sines.
"""
import numpy as np
from scipy.linalg import toeplitz
from scipy.optimize import brentq

WAVELENGTH, NA, REDUCTION = 13.5, 0.33, 4.0
PITCH, SIGMA, TILT_DEG = 36.0, 0.8, 6.0
ABSORBER, THICKNESS, DUTY = 0.95 + 0.031j, 60.0, 0.5
MO, SI, GLASS = 0.924 + 0.0064j, 0.999 + 0.0018j, 0.98 + 0.01j
D_MO, D_SI, BILAYERS = 2.8, 4.2, 40
k = 2 * np.pi / WAVELENGTH
K = 2 * np.pi / PITCH


def cosine(s):
    return np.sqrt(1 - np.asarray(s) ** 2 + 0j)


def mirror_admittance(sines, pol="TE"):
    """Admittance at the top of the multilayer, one value per order."""
    def wave(n):
        q = np.sqrt(n ** 2 - sines ** 2 + 0j)
        return q, (q if pol == "TE" else q / n ** 2)
    Y = wave(GLASS)[1]
    for _ in range(BILAYERS):
        for n, d in ((MO, D_MO), (SI, D_SI)):
            q, g = wave(n)
            rho = (g - Y) / (g + Y) * np.exp(2j * k * d * q)
            Y = g * (1 - rho) / (1 + rho)
    return Y


def grating_toeplitz(value, size):
    """Fourier matrix of a centred line of given value in vacuum (value 1)."""
    j = np.arange(size)
    c = (value - 1) * DUTY * np.sinc(j * DUTY)
    c[0] += 1
    return toeplitz(c, c)


def absorber_matrices(sines, pol):
    """W, C of (W F')' = -k^2 C F, F = electric (TE) or magnetic (TM) field."""
    size = len(sines)
    E = grating_toeplitz(ABSORBER ** 2, size)
    S = np.diag(sines)
    if pol == "TE":
        return np.eye(size, dtype=complex), E - S @ S
    W = grating_toeplitz(1 / ABSORBER ** 2, size)
    return W, np.eye(size) - S @ np.linalg.solve(E, S)


def reflection_from_admittance(sines, Y):
    c = np.diag(cosine(sines))
    return np.linalg.solve(c + Y, c - Y)


def mask_reflection(sines, pol="TE"):
    """Reflection matrix of absorber grating on mirror, all reflections kept."""
    W, C = absorber_matrices(sines, pol)
    w, V = np.linalg.eig(np.linalg.solve(W, C))
    q = np.sqrt(w + 0j)
    Vi = np.linalg.inv(V)
    G = W @ (V * q) @ Vi
    P = (V * np.exp(1j * k * THICKNESS * q)) @ Vi
    Y = np.diag(mirror_admittance(sines, pol))
    rho = P @ np.linalg.solve(G + Y, G - Y) @ P
    one = np.eye(len(sines))
    Y_top = G @ (one - rho) @ np.linalg.inv(one + rho)
    return reflection_from_admittance(sines, Y_top)


def thin_reflection(sines):
    """Same double-pass opacity but no diffraction inside the absorber."""
    c = cosine(sines)
    Y = mirror_admittance(sines)
    T = grating_toeplitz(np.exp(1j * k * THICKNESS * (ABSORBER - 1)), len(sines))
    return T @ np.diag((c - Y) / (c + Y)) @ T


def pole_orders(s_pole, tilt=TILT_DEG, n=8, pol="TE", thin=False):
    """Wafer sines, amplitudes and mask sines of orders inside the pupil."""
    m = np.arange(-n, n + 1)
    s = s_pole + m * WAVELENGTH / PITCH
    s_mask = np.sin(np.radians(tilt)) + s / REDUCTION
    R = thin_reflection(s_mask) if thin else mask_reflection(s_mask, pol)
    keep = np.abs(s) <= NA
    assert keep.sum() == 2
    return s[keep], R[keep, n], s_mask[keep]


def phasor(pole, z=0.0):
    """Complex fringe amplitude of one pole carrying half the source power."""
    s, A, _ = pole
    c = cosine(s).real
    return A[1] * np.conj(A[0]) * np.exp(1j * k * z * (c[1] - c[0]))


def intensity(x, z, poles):
    """Image from the definition: coherent in a pole, incoherent between."""
    total = 0.0
    for s, A, _ in poles:
        field = sum(Aj * np.exp(1j * k * (sj * x + cosine(sj).real * z))
                    for sj, Aj in zip(s, A))
        total = total + 0.5 * np.abs(field) ** 2
    return total


x_grid = np.arange(64) * PITCH / 64


def harmonic(values):
    return 2 * np.mean(values * np.exp(-1j * K * x_grid))


def imbalance(left, right):
    u, v = abs(phasor(left)), abs(phasor(right))
    return (u - v) / (u + v)


# The bare law, from sampled intensities with random parameters.
rng = np.random.default_rng(4)
for _ in range(200):
    u, v = rng.uniform(0.1, 1, 2)
    ps = rng.uniform(-np.pi, np.pi)
    H = harmonic(2.3 + u * np.cos(K * x_grid + ps) + v * np.cos(K * x_grid - ps))
    tangent = (u - v) / (u + v) * np.tan(ps)
    assert abs(H.imag - tangent * H.real) < 1e-10 * (1 + abs(tangent))
    assert abs(abs(H) ** 2 - (u*u + v*v + 2*u*v*np.cos(2*ps))) < 1e-11
    assert H.real * np.cos(ps) > 0

# Direction of winding and phase slopes at psi = 0 and pi/2.
turn = np.linspace(0, 2 * np.pi, 721)
for u, v in ((0.6, 0.4), (0.4, 0.6)):
    def phase_at(ps):
        return np.angle(harmonic(u * np.cos(K * x_grid + ps)
                                 + v * np.cos(K * x_grid - ps)))
    track = np.unwrap([phase_at(ps) for ps in turn])
    assert abs((track[-1] - track[0]) / (2 * np.pi) - np.sign(u - v)) < 1e-9
    for ps in (0.0, 0.7, np.pi / 2):
        h = 1e-4
        slope = (phase_at(ps + h) - phase_at(ps - h)) / (2 * h)
        law = (u*u - v*v) / (u*u + v*v + 2*u*v*np.cos(2*ps))
        assert abs(slope - law) < 1e-5

# Mirror recursion against ordinary transfer matrices.
s_chief = np.sin(np.radians(TILT_DEG))
q = np.sqrt(GLASS ** 2 - s_chief ** 2)
state = np.array([1, q])
for _ in range(BILAYERS):
    for n_index, d in ((MO, D_MO), (SI, D_SI)):
        q = np.sqrt(n_index ** 2 - s_chief ** 2)
        f = k * d * q
        state = np.array([[np.cos(f), -1j * np.sin(f) / q],
                          [-1j * q * np.sin(f), np.cos(f)]]) @ state
Y_chief = mirror_admittance(np.array([s_chief]))[0]
assert abs(state[1] / state[0] / Y_chief - 1) < 1e-8

# Absorber solution against direct integration of the Riccati equation.
s_edge = SIGMA * NA
test_sines = s_chief + (s_edge + np.arange(-8, 9) * WAVELENGTH / PITCH) / REDUCTION
for pol in ("TE", "TM"):
    W, C = absorber_matrices(test_sines, pol)
    Wi = np.linalg.inv(W)
    Y = np.diag(mirror_admittance(test_sines, pol))
    steps = 4000
    h = THICKNESS / steps

    def rate(Z):
        return 1j * k * (Z @ Wi @ Z - C)
    for _ in range(steps):
        r1 = rate(Y)
        r2 = rate(Y + h / 2 * r1)
        r3 = rate(Y + h / 2 * r2)
        r4 = rate(Y + h * r3)
        Y = Y + h / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    direct = reflection_from_admittance(test_sines, Y)
    solved = mask_reflection(test_sines, pol)
    assert np.max(np.abs(direct[7:10, 8] - solved[7:10, 8])) < 1e-4

# Worked example.
left, right = pole_orders(-s_edge), pole_orders(s_edge)
poles = (left, right)
CL, CR = phasor(left), phasor(right)
a, b = abs(CL), abs(CR)
ratio = imbalance(left, right)
c_left = cosine(left[0]).real
kappa = k * (c_left[1] - c_left[0])
delta = 0.5 * np.angle(CL * np.conj(CR))
common = np.angle(CL) - delta
z_best = -delta / kappa
slope_x = -ratio * kappa / K
finer = imbalance(pole_orders(-s_edge, n=11), pole_orders(s_edge, n=11))
assert abs(finer - ratio) < 1e-3

# Law with mask phases against the sampled image through focus.
for z in np.linspace(-150, 150, 31):
    ps = kappa * z + delta
    predicted = np.exp(1j * common) * ((a + b) * np.cos(ps)
                                       + 1j * (a - b) * np.sin(ps))
    assert abs(harmonic(intensity(x_grid, z, poles)) - predicted) < 1e-10


def image_shift(z_rel):
    """Placement relative to best focus, from the sampled image."""
    H1 = harmonic(intensity(x_grid, z_best + z_rel, poles))
    H0 = harmonic(intensity(x_grid, z_best, poles))
    return -np.angle(H1 / H0) / K, abs(H1) / abs(H0)


numeric_slope = (image_shift(1.0)[0] - image_shift(-1.0)[0]) / 2
assert abs(numeric_slope - slope_x) < 1e-3 * abs(slope_x) + 1e-10

# Tilt causes the imbalance: without it the two poles are equal.
untilted = imbalance(pole_orders(-s_edge, tilt=0), pole_orders(s_edge, tilt=0))
assert abs(untilted) < 1e-9 and abs(ratio) > 1e-4

# A pole at half the diffraction sine has no focus-dependent placement.
s_half = WAVELENGTH / (2 * PITCH)
half_poles = (pole_orders(-s_half), pole_orders(s_half))
H_half = [harmonic(intensity(x_grid, z, half_poles)) for z in (-80, 0, 80)]
assert max(abs(H - H_half[1]) for H in H_half) < 1e-10

# At one defocus, the midpoint between the two threshold edges of the dark
# line lies where the fringe phase puts it.
z_test = z_best + 40
H = harmonic(intensity(x_grid, z_test, poles))
x_dark = (np.pi - np.angle(H)) / K
threshold = np.mean(intensity(x_grid, z_test, poles)) - 0.3 * abs(H)


def above(x):
    return intensity(x, z_test, poles) - threshold


edges = (brentq(above, x_dark - PITCH / 2, x_dark, xtol=1e-11),
         brentq(above, x_dark, x_dark + PITCH / 2, xtol=1e-11))
assert abs(sum(edges) / 2 - x_dark) < 1e-7

# Sizes of neglected effects and of the wrong use of contrasts.
means = [0.5 * np.sum(np.abs(p[1]) ** 2) for p in poles]
VL, VR = a / means[0], b / means[1]
thin = imbalance(pole_orders(-s_edge, thin=True), pole_orders(s_edge, thin=True))
tm_poles = (pole_orders(-s_edge, pol="TM"), pole_orders(s_edge, pol="TM"))
tm = imbalance(*tm_poles)
weights = [np.sqrt(np.prod(cosine(p[2]).real)) for p in poles]
oblique = (a * weights[0] - b * weights[1]) / (a * weights[0] + b * weights[1])
power = (1.01 * a - b) / (1.01 * a + b)
offsets = (np.arange(9) - 4) / 9 * 0.1
strip = [(pole_orders(-(SIGMA + o) * NA), pole_orders((SIGMA + o) * NA))
         for o in offsets]


def strip_sum(z):
    return sum(phasor(l, z) + phasor(r, z) for l, r in strip)


strip_shift = -np.angle(strip_sum(z_best + 40) / strip_sum(z_best)) / K

print(f"wavelength {WAVELENGTH} nm, NA {NA}, reduction {REDUCTION:.0f}")
print(f"pitch at wafer {PITCH} nm, pole position {SIGMA} of pupil radius")
print(f"chief ray tilt {TILT_DEG} deg, absorber thickness {THICKNESS} nm")
print(f"absorber index {ABSORBER.real} + {ABSORBER.imag}i, line duty {DUTY}")
print(f"Mo index {MO.real} + {MO.imag}i, layer {D_MO} nm")
print(f"Si index {SI.real} + {SI.imag}i, layer {D_SI} nm")
print(f"substrate index {GLASS.real} + {GLASS.imag}i, bilayers {BILAYERS}")
for name, p in (("left", left), ("right", right)):
    angle = np.degrees(np.arcsin(p[2]))
    cm = cosine(p[2])
    Ym = mirror_admittance(p[2])
    rm = np.abs((cm - Ym) / (cm + Ym))
    for j in (0, 1):
        print(f"{name} pole: wafer sine {p[0][j]:+.4f}, mask angle "
              f"{angle[j]:.2f} deg, |A| {abs(p[1][j]):.4f}, "
              f"bare mirror |r| {rm[j]:.4f}")
print(f"modulation a (left) {a:.5f}, b (right) {b:.5f} of incident intensity")
print(f"mean intensity left {means[0]:.5f}, right {means[1]:.5f}")
print(f"imbalance (a-b)/(a+b) {ratio:+.5f}")
print(f"kappa {kappa:.6f} rad/nm, K {K:.6f} rad/nm")
print(f"mask phases: alpha {np.angle(CL):+.4f} rad, beta {np.angle(CR):+.4f} rad")
print(f"differential phase delta {delta:+.4f} rad")
print(f"best focus from absorber-top reference {z_best:+.2f} nm")
print(f"dark line centre at best focus "
      f"{np.angle(np.exp(1j * (np.pi - common))) / K:+.3f} nm")
print(f"placement slope at best focus {1000 * slope_x:+.3f} nm per um")
print(f"same slope from sampled image {1000 * numeric_slope:+.3f} nm per um")
for z in (-80, -40, 40, 80):
    shift, left_over = image_shift(z)
    print(f"z-z0 {z:+d} nm: psi {kappa*z:+.4f} rad, shift {shift:+.4f} nm, "
          f"linear {slope_x*z:+.4f} nm, M/M0 {left_over:.4f}")
print(f"defocus for psi = pi/2 {np.pi / (2 * kappa):.1f} nm")
print(f"modulation left there |a-b|/(a+b) {abs(ratio):.5f}")
print(f"pole position with kappa = 0: {s_half / NA:.4f} of pupil radius")
print(f"imbalance without chief ray tilt {abs(untilted):.1e}")
print(f"imbalance, thin absorber on same mirror {thin:+.5f}")
print(f"contrasts: left {VL:.4f}, right {VR:.4f}")
print(f"wrong imbalance from contrasts {(VL - VR) / (VL + VR):+.5f}")
print(f"imbalance with 11 instead of 8 orders each side {finer:+.5f}")
print(f"imbalance, TM polarisation at mask {tm:+.5f}")
print(f"imbalance with radiometric obliquity {oblique:+.5f}")
print(f"imbalance with left pole 1 percent stronger {power:+.5f}")
print(f"shift at +40 nm, point poles {image_shift(40)[0]:+.4f} nm")
print(f"shift at +40 nm, poles 0.1 of pupil radius wide {strip_shift:+.4f} nm")
print(f"fixed shift from 0.2 nm odd path error {PITCH * 0.2 / WAVELENGTH:.3f} nm")
print("all tests passed")
```

Output:

```
wavelength 13.5 nm, NA 0.33, reduction 4
pitch at wafer 36.0 nm, pole position 0.8 of pupil radius
chief ray tilt 6.0 deg, absorber thickness 60.0 nm
absorber index 0.95 + 0.031i, line duty 0.5
Mo index 0.924 + 0.0064i, layer 2.8 nm
Si index 0.999 + 0.0018i, layer 4.2 nm
substrate index 0.98 + 0.01i, bilayers 40
left pole: wafer sine -0.2640, mask angle 2.21 deg, |A| 0.3654, bare mirror |r| 0.8348
left pole: wafer sine +0.1110, mask angle 7.60 deg, |A| 0.3230, bare mirror |r| 0.8533
right pole: wafer sine -0.1110, mask angle 4.40 deg, |A| 0.2994, bare mirror |r| 0.8417
right pole: wafer sine +0.2640, mask angle 9.82 deg, |A| 0.2648, bare mirror |r| 0.8551
modulation a (left) 0.11803, b (right) 0.07927 of incident intensity
mean intensity left 0.11893, right 0.07987
imbalance (a-b)/(a+b) +0.19647
kappa 0.013636 rad/nm, K 0.174533 rad/nm
mask phases: alpha +3.1272 rad, beta +1.8235 rad
differential phase delta +0.6519 rad
best focus from absorber-top reference -47.81 nm
dark line centre at best focus +3.817 nm
placement slope at best focus -15.350 nm per um
same slope from sampled image -15.351 nm per um
z-z0 -80 nm: psi -1.0909 rad, shift +2.0679 nm, linear +1.2280 nm, M/M0 0.4935
z-z0 -40 nm: psi -0.5454 rad, shift +0.6799 nm, linear +0.6140 nm, M/M0 0.8610
z-z0 +40 nm: psi +0.5454 rad, shift -0.6799 nm, linear -0.6140 nm, M/M0 0.8610
z-z0 +80 nm: psi +1.0909 rad, shift -2.0679 nm, linear -1.2280 nm, M/M0 0.4935
defocus for psi = pi/2 115.2 nm
modulation left there |a-b|/(a+b) 0.19647
pole position with kappa = 0: 0.5682 of pupil radius
imbalance without chief ray tilt 2.1e-14
imbalance, thin absorber on same mirror +0.12367
contrasts: left 0.9925, right 0.9925
wrong imbalance from contrasts -0.00002
imbalance with 11 instead of 8 orders each side +0.19628
imbalance, TM polarisation at mask +0.22945
imbalance with radiometric obliquity +0.19843
imbalance with left pole 1 percent stronger +0.20125
shift at +40 nm, point poles -0.6799 nm
shift at +40 nm, poles 0.1 of pupil radius wide -0.6807 nm
fixed shift from 0.2 nm odd path error 0.533 nm
all tests passed
```
